\section*{Occupied Hartree subband energies count the inversion-layer electron repulsion twice}

\section{Result}

Let an inversion layer hold $N_s$ electrons per area in Hartree subbands with bottoms $E_i$ and populations $N_i$. The sum of its occupied one-electron energies is
\begin{equation}
S=\sum_i N_iE_i+K ,
\end{equation}
where $K$ is the kinetic energy of motion along the interface. The Hartree energy of the layer is not $S$ but
\begin{equation}
E=S-U_{ee},\qquad U_{ee}=\frac12\int_0^\infty V_s(z)\,n(z)\,dz . \label{main}
\end{equation}
Here $n(z)$ is the electron density and $V_s(z)$ the potential energy that the electrons create. Each $E_i$ contains the interaction of its electron with all the others, so the sum meets every pair twice. The attraction to the interface by the fixed depletion charge is an external energy and is counted once.

All energies are per interface area unless said to be per electron. The algebra uses atomic units, with $m$ in free-electron masses.

\section{The model}

The semiconductor fills $z>0$ behind a hard wall at $z=0$. It has permittivity $\kappa$ and one isotropic valley of mass $m$. The charges that balance the electrons and the depletion charge lie at or beyond the interface, on the gate side.

An electron has charge $-1$, so Poisson's equation for its potential energy is $V_s''=-4\pi n/\kappa$. Deep in the semiconductor the field of the electrons is cancelled by that of their counter-charge. Integrating inward from there gives the force toward the interface
\begin{equation}
F_s(z)=V_s'(z)=\frac{4\pi}{\kappa}\int_z^\infty n(z')\,dz' .
\end{equation}
With $V_s(0)=0$, a second integration gives
\begin{equation}
V_s(z)=\int_0^z F_s(s)\,ds=\frac{4\pi}{\kappa}\int_0^\infty \min(z,z')\,n(z')\,dz' , \label{vs}
\end{equation}
because the charge at $z'$ contributes to $F_s(s)$ for $s<z'$ only.

The depletion charge $N_d$ per area is held fixed. It extends much deeper than the electrons, so its force $F_d=4\pi N_d/\kappa$ is constant across them, and $V_d=F_dz$.

The electrostatic energy follows from the field energy density $\kappa F^2/8\pi$. Relative to the depletion field alone it is
\begin{equation}
\frac{\kappa}{8\pi}\int_0^\infty\left[(F_s+F_d)^2-F_d^2\right]dz
=\frac{\kappa}{8\pi}\int_0^\infty F_s^2\,dz+\frac{\kappa F_d}{4\pi}\int_0^\infty F_s\,dz .
\end{equation}
In the first term write $F_s^2=F_sV_s'$ and integrate by parts. The boundary terms vanish because $V_s(0)=0$ and $F_s(\infty)=0$, and $-F_s'=4\pi n/\kappa$, so the term equals $\frac12\int V_sn\,dz=U_{ee}$. In the second, $\int F_s\,dz=V_s(\infty)=(4\pi/\kappa)\int zn\,dz$, so the term equals $F_d\int zn\,dz=\int V_dn\,dz=U_d$. The factor $\frac12$ thus belongs to the mutual term alone.

The field energy in the gate insulator depends only on $N_s+N_d$. It is left out of $E$, and correspondingly the Fermi level is measured from $V(0)=0$. With $T_z$ the kinetic energy of motion along $z$,
\begin{equation}
E=T_z+K+U_d+U_{ee}. \label{energy}
\end{equation}

\section{A counter-example: an InP channel}

Take as model inputs $m=0.08$ and $\kappa=12.4$, chosen to resemble InP, with $N_s=10^{12}\,\mathrm{cm^{-2}}$ and $N_d=4\times10^{11}\,\mathrm{cm^{-2}}$ at 0 K. The subbands satisfy
\begin{equation}
-\frac{1}{2m}\zeta_i''+(V_d+V_s)\zeta_i=E_i\zeta_i,\qquad n=\sum_iN_i\zeta_i^2 . \label{hartree}
\end{equation}
Finite differences with a step of 0.05 nm, iterated to self-consistency, give $E_0=0.1210$ eV and $E_1=0.1754$ eV. The Fermi level is $E_F=0.1509$ eV, so only the lowest subband is occupied.

With both spins, a subband has $m/\pi$ states per area and energy. Hence $N_i=(m/\pi)(E_F-E_i)$ and
\begin{equation}
K=\sum_i\frac{m}{\pi}\int_0^{E_F-E_i}\varepsilon\,d\varepsilon=\sum_i\frac{m}{2\pi}(E_F-E_i)^2 . \label{K}
\end{equation}
For one subband this is $(E_F-E_0)/2=0.0150$ eV per electron. The one-electron sum is therefore
\begin{equation}
S/N_s=0.1210+0.0150=0.1360\ \mathrm{eV}.
\end{equation}

The energy can be found without using the eigenvalues. The gradient of the wavefunction gives $T_z/N_s=0.0306$ eV. The fields give $U_d/N_s=0.0319$ eV and $U_{ee}/N_s=0.0293$ eV. Added to $K/N_s$ before rounding, these give
\begin{equation}
E/N_s=0.1067\ \mathrm{eV}.
\end{equation}
The difference, $0.1360-0.1067=0.0293$ eV, is $U_{ee}/N_s$. The one-electron sum is too high by 27\% of the energy.

The same energy can be reached by filling the layer from empty at fixed $N_d$. Each added electron costs the Fermi level of the layer as it stands at that moment. Solving the Hartree equations anew at six densities and integrating $E_F(N)$ from 0 to $N_s$ by Gauss--Legendre quadrature gives 0.1067 eV per electron, not 0.1360 eV. The early electrons enter a nearly bare depletion field. The sum $S$ instead charges every electron with the full $V_s$ of the finished layer.

Using $E_0$ alone, 0.1210 eV, does not mend the matter: it still contains $U_{ee}$ twice and now lacks $K$.

\section{General statement and proof}

For any number of occupied subbands, the Hartree energy at fixed $N_d$ is given by (\ref{main}). The proof has two parts.

\subsection{Why the full potential stands in the wave equation}

Vary the functions $\zeta_i$ in (\ref{energy}) at fixed populations. Since $\min(z,z')$ is symmetric, the two variations of the double integral are equal:
\begin{align}
\delta U_{ee}&=\frac{2\pi}{\kappa}\iint\min(z,z')\left[\delta n(z)\,n(z')+n(z)\,\delta n(z')\right]dz\,dz'\nonumber\\
&=\int V_s\,\delta n\,dz . \label{var}
\end{align}
The $\frac12$ has gone. With $\delta n=2\sum_iN_i\zeta_i\,\delta\zeta_i$ and multipliers $N_iE_i$ for the norms, stationarity of $E$ is equation (\ref{hartree}). The full $V_s$ is thus correct for one electron, although the energy contains half its average.

Multiply (\ref{hartree}) by $N_i\zeta_i$, integrate and sum. Integrating the kinetic term by parts gives $T_z$, so
\begin{equation}
\sum_iN_iE_i=T_z+U_d+\int V_sn\,dz=T_z+U_d+2U_{ee}. \label{sum}
\end{equation}
Adding $K$ and comparing with (\ref{energy}) gives $S=E+U_{ee}$, which is (\ref{main}).

\subsection{Why filling gives the same energy}

Since $N_i(E_F-E_i)=(m/\pi)(E_F-E_i)^2$, equation (\ref{K}) gives $\sum_iN_i(E_F-E_i)=2K$, and so $S=E_FN_s-K$. Also
\begin{equation}
dK=\sum_iN_i\,(dE_F-dE_i)=N_s\,dE_F-\sum_iN_i\,dE_i . \label{dK}
\end{equation}
Therefore
\begin{equation}
dS=E_F\,dN_s+N_s\,dE_F-dK=E_F\,dN_s+\sum_iN_i\,dE_i .
\end{equation}
When the density changes, first-order perturbation theory gives $dE_i=\int\zeta_i^2\,dV_s\,dz$. Hence $\sum_iN_i\,dE_i=\int n\,dV_s\,dz$. By the symmetry of the kernel this equals $\int V_s\,dn\,dz$, which is $dU_{ee}$ by (\ref{var}). It follows that
\begin{equation}
d(S-U_{ee})=E_F\,dN_s,\qquad E=\int_0^{N_s}E_F(N)\,dN . \label{fill}
\end{equation}
The Fermi level remains the right cost of one more electron. The error lies in adding up levels that all belong to the final density.

The argument allows several subbands. At $N_s=5\times10^{12}\,\mathrm{cm^{-2}}$ and the same $N_d$, the second subband holds 15\% of the electrons and $E_F=0.420$ eV. A centred difference over $\pm0.2\%$ in $N_s$ gives $dE/dN_s=0.420$ eV, but $dS/dN_s=0.612$ eV. This denser layer illustrates the model, not a realistic InP channel: its surface field would be 0.79 MV/cm, above the rough breakdown field of 0.5 MV/cm.

\subsection{Finite temperature}

With Fermi occupations $f$, integration by parts gives
\begin{equation}
K=\sum_i\frac{m}{\pi}\int_0^\infty\varepsilon f\,d\varepsilon
=\sum_i\frac{m}{\pi}\,k_BT\int_0^\infty\ln\!\left[1+e^{(\mu-E_i-\varepsilon)/k_BT}\right]d\varepsilon .
\end{equation}
The last expression is minus the grand potential of independent electrons in these levels, so their free energy is $\mu N_s-K$. The derivative of $K$ with respect to $\mu-E_i$ is $N_i$, so (\ref{dK}) holds at fixed temperature with $\mu$ for $E_F$. The same steps then give
\begin{equation}
F=\mu N_s-K-U_{ee},\qquad \left(\frac{\partial F}{\partial N_s}\right)_T=\mu .
\end{equation}
The internal energy is still $S-U_{ee}$, with thermal populations.

\section{Two limits}

Stretch every wavefunction along $z$ by a factor $\lambda$ at fixed populations. Then $T_z$ becomes $T_z/\lambda^2$. Both $U_d$ and $U_{ee}$ are multiplied by $\lambda$, since $z$ and $\min(z,z')$ are lengths. Stationarity at $\lambda=1$ requires
\begin{equation}
2T_z=U_d+U_{ee}. \label{virial}
\end{equation}
In the InP layer both sides are 0.0611 eV per electron.

If the electrons dominate, $N_d\to0$, and one subband is occupied, then $U_{ee}=2T_z$. Hence $E-K=3T_z$ and $S-K=5T_z$, so that
\begin{equation}
\frac{E-K}{S-K}=\frac35 .
\end{equation}
Filling gives the same ratio if only one subband is occupied throughout. With $N_d=0$ this requires a low density, because $E_F-E_0=\pi N_s/m$ grows faster with $N_s$ than the energies of motion along $z$, which vary as $N_s^{2/3}$. Per area, $T_z$ varies as $N_s/\lambda^2$ and $U_{ee}$ as $N_s^2\lambda$. Their balance makes $\lambda\propto N_s^{-1/3}$ and $E-K\propto N_s^{5/3}$. The derivative $\tfrac53(E-K)/N_s$ must equal $E_0=(S-K)/N_s$.

If instead $N_s\ll N_d$, the depletion field fixes the depth. Then $U_{ee}/N_s$ falls in proportion to $N_s$, while $(T_z+U_d)/N_s$ tends to a constant. The double counting then becomes a vanishing fraction of $E$. It does not vanish beside $K$, since $K/N_s$ also falls in proportion to $N_s$.

\section{What the wrong energy does to the layer}

Suppose that $T_z+K+U_d+2U_{ee}$ is minimized in place of $E$, at the same populations. By (\ref{var}) the wave equation then contains $2V_s$. Solved on the same grid for the InP layer, it gives a mean depth of 4.82 nm. The Hartree depth is 5.46 nm (54.6 \AA). The true energy (\ref{energy}) of the thinner layer is 0.1084 eV per electron, 0.0017 eV above the Hartree value.

The same error can be followed by hand with the trial function $\zeta=\sqrt{b^3/2}\;z\,e^{-bz/2}$. Its kinetic energy is
\begin{equation}
\frac{1}{2m}\int_0^\infty\zeta'^2dz=\frac{b^3}{4m}\int_0^\infty\Bigl(1-\frac{bz}{2}\Bigr)^2e^{-bz}dz=\frac{b^3}{4m}\,\frac{1}{2b}=\frac{b^2}{8m},
\end{equation}
and $\langle z\rangle=(b^3/2)(6/b^4)=3/b$. The fraction of the density beyond $z$ is $Q=e^{-u}(1+u+u^2/2)$ with $u=bz$. Since $\min(z,z')$ is the length over which both charges lie farther out,
\begin{align}
\langle\min(z,z')\rangle&=\int_0^\infty Q^2dz
=\frac1b\int_0^\infty e^{-2u}\Bigl(1+2u+2u^2+u^3+\frac{u^4}{4}\Bigr)du\nonumber\\
&=\frac1b\Bigl(\frac12+\frac12+\frac12+\frac38+\frac3{16}\Bigr)=\frac{33}{16b}.
\end{align}
Let $w$ be the weight of $\langle V_s\rangle$, with $w=\frac12$ correct and $w=1$ double-counted. Apart from the fixed $K$, the energy per electron is
\begin{equation}
\frac{b^2}{8m}+\frac{12\pi N_d}{\kappa b}+w\,\frac{33\pi N_s}{4\kappa b}.
\end{equation}
Setting its derivative to zero and multiplying by $4mb^2$ gives
\begin{equation}
b^3=\frac{48\pi m}{\kappa}\left(N_d+\frac{11w}{16}N_s\right).
\end{equation}
The coefficient of $N_s$ is $11/32$ when pairs are counted once and $11/16$ when they are counted twice.

For the InP layer the correct choice gives $b=0.515\ \mathrm{nm^{-1}}$, a depth of 5.82 nm and an energy of 0.1098 eV per electron. The double-counted choice gives $b=0.585\ \mathrm{nm^{-1}}$ and 5.13 nm, with a true energy 0.0016 eV higher.

The wrong depth is nevertheless slightly nearer the Hartree value: it is 0.33 nm too small, while the correct choice is 0.36 nm too large. The latter is purely an error of the trial shape, since its counting is correct. In the bare depletion field the shape is also too deep, 7.16 nm against 6.76 nm on the grid. Double counting moves the trial depth by $-0.69$ nm and happens to offset this error. A variational minimum promises a better energy, not a better depth.

\section{Conditions and the real layer}

The reference $V_s(0)=0$ matters. Adding a constant $c$ to $V_s$ raises $S$ by $cN_s$ but $U_{ee}$ by only $cN_s/2$, so $E$ shifts by $cN_s/2$. If $c$ is the potential drop that the electrons cause across the gate insulator, this shift is their own field energy there, which is left out of $E$ here. For an arbitrary $c$ it has no physical meaning. The depletion charge must also stay fixed in (\ref{fill}). If exchange or correlation potentials are added to (\ref{hartree}), they need corrections of their own.

The example corresponds to a lightly doped InP transistor. With $10^{16}$ acceptors per $\mathrm{cm^3}$, the chosen $N_d$ fills a width of 400 nm and by itself bends the bands by 1.17 eV. This is comparable with the gap of roughly 1.3 eV, as inversion requires. Heavier doping or a thin body would change $V_d$. The field at the surface is 0.20 MV/cm, against a rough breakdown field of 0.5 MV/cm. In an insulator of permittivity 9 it is 0.28 MV/cm.

Temperature changes the numbers. Repeating the Hartree calculation at 300 K with 15 subbands leaves 83\% of the electrons in the lowest one and raises the mean depth to 6.43 nm. The energy becomes 0.135 eV per electron and $U_{ee}/N_s$ becomes 0.031 eV, so the overcount is 23\% of the energy.

Other omissions were estimated at 0 K, each to first order with the Hartree potential frozen unless stated. Exchange per electron is
\begin{equation}
e_x=-\frac{1}{4\pi^2\kappa N_s}\int_0^{2k_F}A(q)\iint\zeta_0^2(z)\,\zeta_0^2(z')\,e^{-q|z-z'|}\,dz\,dz'\,dq ,
\end{equation}
where $k_F=\sqrt{2\pi N_s}$ and $A(q)$ is the overlap area of two Fermi discs displaced by $q$. It amounts to $-0.009$ eV. Replacing the hard wall by a 3 eV barrier with mass 0.3, and solving again in the frozen potential, lowers $E_0$ by 0.010 eV. Averaging the self-image energy $(\kappa-9)/[4\kappa(\kappa+9)z]$ gives $+0.001$ eV. The image part of exchange, omitted from $e_x$ above, has the opposite sign and offsets part of this. Nonparabolicity, taken as $-(1-m)^2\langle t^2\rangle/E_g$ with $t$ the kinetic energy and $E_g$ the gap, gives $-0.002$ eV. Curvature of the depletion potential gives $-2\pi N_A\langle z^2\rangle/\kappa=-0.0003$ eV, with $N_A$ the acceptor density. Correlation was not computed.

Exchange and barrier penetration are each about a third of $U_{ee}/N_s$. The value 0.107 eV is therefore the energy of the Hartree model at 0 K, not a prediction for a device to that precision. The counting in (\ref{main}) is a property of the model and does not depend on the size of these corrections.
